# Why aged acceptor-doped barium titanate can show double loops and recoverable strain: verification in Python

```python
"""
Result under test: oxygen vacancies that equilibrated around acceptors while
the polarization pointed along h, and stay frozen when it turns to n, raise
the energy per defect by K(h->n) = kT * D(p_h || p_n) >= 0, where D is the
relative entropy of the two equilibrium site occupations. This restoring
energy gives a double polarization loop and recoverable strain in a crystal
aged with a balanced domain pattern, if it beats the wall friction and if the
time spent switched, summed over all cycles, is short compared with the
vacancy relaxation time.

Symbols: a_pol, b_ax = polar and axial site-energy couplings (eV);
U[n, i] = energy of vacancy site i for polarization direction n (eV);
Ps = spontaneous polarization; Ec = friction (coercive) field;
E90, E180 = restoring fields for 90 and 180 degree switching (kV/cm).
Directions and sites are ordered +x, -x, +y, -y, +z, -z.
All material inputs are rough or chosen values for doped barium titanate.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq

rng = np.random.default_rng(7)
qe = const.e
kB = const.k / const.e                      # eV/K

# ---------------------------------------------------------------- inputs
T = 300.0                                   # K
a_pol, b_ax = 0.015, 0.025                  # eV
content = 0.01                              # acceptors per Ti site
cell = 0.40e-9                              # m
Ps = 0.25                                   # C/m^2
Ec = 3.0                                    # kV/cm
tetragonal_strain = 0.010                   # c/a - 1
barrier, attempt = 1.0, 1.0e13              # eV, 1/s
Emax = 30.0                                 # kV/cm
kT = kB * T
N = content / cell**3                       # complexes per m^3
scale = N * qe / Ps / 1e5                   # kV/cm per eV of energy per defect

dirs = np.array([[1, 0, 0], [-1, 0, 0], [0, 1, 0],
                 [0, -1, 0], [0, 0, 1], [0, 0, -1]])
cosines = dirs @ dirs.T
nz = dirs[:, 2]
PX, PZ, MZ = 0, 4, 5                        # indices of +x, +z, -z


def site_energies(a, b):
    return -a * cosines - b * cosines**2


def boltzmann(u, kt=kT):
    w = np.exp(-(u - u.min(axis=-1, keepdims=True)) / kt)
    return w / w.sum(axis=-1, keepdims=True)


U = site_energies(a_pol, b_ax)
aged = boltzmann(U)                         # row h: occupations aged in h

# ------------------------------- restoring energy: definition and closed form
K = np.array([[aged[h] @ (U[n] - U[h]) for n in range(6)] for h in range(6)])
K90, K180 = K[PX, PZ], K[MZ, PZ]
p_plus, p_minus, p_side = aged[PZ, PZ], aged[PZ, MZ], aged[PZ, PX]
assert np.isclose(K180, 2 * a_pol * (p_plus - p_minus), rtol=1e-12)
assert np.isclose(K90, a_pol * (p_plus - p_minus)
                  + b_ax * (p_plus + p_minus - 2 * p_side), rtol=1e-12)
D90 = np.sum(aged[PX] * np.log(aged[PX] / aged[PZ]))
D180 = np.sum(aged[MZ] * np.log(aged[MZ] / aged[PZ]))
assert np.isclose(K90, kT * D90) and np.isclose(K180, kT * D180)

# ------------------- general law: 30 oxygen sites, random symmetric energies
# Coordinates in half cells from the Ti site; oxygen has one odd coordinate.
oxygen = [r for r in itertools.product(range(-2, 3), repeat=3)
          if sum(c % 2 for c in r) == 1 and sum(c * c for c in r) <= 5]
assert len(oxygen) == 30


def site_class(r, axis):
    across = sorted(abs(r[j]) for j in range(3) if j != axis)
    return (r[axis], *across)


classes = sorted({site_class(r, ax) for r in oxygen for ax in (0, 2)})
class_x = np.array([classes.index(site_class(r, 0)) for r in oxygen])
class_z = np.array([classes.index(site_class(r, 2)) for r in oxygen])
smallest_symmetric, negative_broken, draws = np.inf, 0, 300
for _ in range(draws):
    e1, e2 = rng.normal(0, 0.03, (2, len(classes)))
    for new_energy, symmetric in ((e1, True), (e2, False)):
        uh, un = e1[class_x], new_energy[class_z]
        ph, pn = boltzmann(uh), boltzmann(un)
        cost = ph @ (un - uh)
        entropy_cost = kT * np.sum(ph * np.log(ph / pn))
        if symmetric:
            assert np.isclose(cost, entropy_cost, atol=1e-12)
            smallest_symmetric = min(smallest_symmetric, cost)
        else:
            dF = -kT * np.log(np.exp(-un / kT).sum()
                              / np.exp(-uh / kT).sum())
            assert np.isclose(cost, entropy_cost + dF, atol=1e-12)
            negative_broken += cost < 0
assert smallest_symmetric > 0
assert negative_broken > 0                  # symmetry is truly needed

# ------------------ V-shaped well of a wall, from sampled frozen defects
# Region left of 0 aged along +z, right of 0 aged along +x.
n_def = 400_000
place = rng.uniform(-1, 1, n_def)
home = np.where(place < 0, PZ, PX)
site = np.empty(n_def, dtype=int)
for h in (PX, PZ):
    chosen = home == h
    site[chosen] = rng.choice(6, chosen.sum(), p=aged[h])
well = {}
for X in (-0.5, -0.25, 0.25, 0.5):
    now = np.where(place < X, PZ, PX)
    change = U[now, site] - U[home, site]
    well[X] = change.sum() / (n_def / 2)    # eV per defect-per-length
    error = change.std() * np.sqrt(n_def) / (n_def / 2)
    assert abs(well[X] - K90 * abs(X)) < 5 * error

# ---------------------------------------------------- vacancy hopping


def hop_generator(u, temperature=T):
    """dp/dt = R p; hops only between adjacent corners of the octahedron."""
    kt = kB * temperature
    R = np.zeros((6, 6))
    for i in range(6):
        for j in range(6):
            if cosines[i, j] == 0:
                R[j, i] = attempt * np.exp(-(barrier + (u[j] - u[i]) / 2) / kt)
    return R - np.diag(R.sum(axis=0))


def slowest_time(temperature):
    rates = np.sort(-np.linalg.eigvals(hop_generator(U[PZ], temperature)).real)
    return 1 / rates[1]


k_hop = attempt * np.exp(-barrier / kT)
unbiased = np.sort(-np.linalg.eigvalsh(hop_generator(np.zeros(6)))) / k_hop
assert np.allclose(unbiased, [0, 4, 4, 4, 6, 6], atol=1e-9)
for n in range(6):
    assert np.allclose(hop_generator(U[n]) @ aged[n], 0, atol=1e-12 * k_hop)
polar_vector = nz.astype(float)
axial_vector = nz**2 - 1 / 3
R0 = hop_generator(np.zeros(6)) / k_hop
assert np.allclose(R0 @ polar_vector, -4 * polar_vector)
assert np.allclose(R0 @ axial_vector, -6 * axial_vector)

# ---------------------------------------------------- switching simulation
friction = np.where(cosines == 0, Ec, np.where(cosines == -1, 2 * Ec, 0.0))
index = np.arange(6)


def drive(fields, dt, vacancies, energies, strength):
    """Six regions, region c starting in direction c; returns state history."""
    propagators = np.array([expm(hop_generator(energies[s]) * dt)
                            for s in range(6)])
    vac, state, history = vacancies.copy(), index.copy(), []
    for E in fields:
        vac = (propagators[state] @ vac[:, :, None])[:, :, 0]
        G = strength * vac @ energies.T - E * nz
        for _ in range(6):
            allowed = (G - G[index, state][:, None]
                       + friction[state]) < -1e-9
            moving = allowed.any(axis=1)
            if not moving.any():
                break
            best = np.argmin(np.where(allowed, G, np.inf), axis=1)
            state = np.where(moving, best, state)
        history.append(state.copy())
    return np.array(history)


steps = int(round(Emax * 10))
one_cycle = np.concatenate([np.arange(0, steps + 1),
                            np.arange(steps - 1, -steps - 1, -1),
                            np.arange(-steps + 1, 1)]) / 10
length = len(one_cycle)
peak, unloaded = steps, 2 * steps           # positions within one cycle
assert one_cycle[peak] == Emax and one_cycle[unloaded] == 0
two_cycles = np.tile(one_cycle, 2)


def summary(history):
    """Remanence/Ps, peak strain and strain recovered, in the second cycle."""
    P = nz[history].mean(axis=1)
    S = tetragonal_strain * ((nz[history]**2).mean(axis=1) - 1 / 3)
    top, zero = length + peak, length + unloaded
    return P[zero], S[top], S[top] - S[zero], P, S


fast_period, slow_period = 1.0, 1.0e6       # s
uniform = np.full((6, 6), 1 / 6)
fast = drive(two_cycles, fast_period / length, aged, U, scale)
fresh = drive(two_cycles, fast_period / length, uniform, U, scale)
slow = drive(two_cycles, slow_period / length, aged, U, scale)
Pr_fast, S_peak, S_back, P_loop, S_loop = summary(fast)
Pr_fresh, _, S_back_fresh, _, _ = summary(fresh)
Pr_slow, _, S_back_slow, _, _ = summary(slow)
assert abs(Pr_fast) < 1e-12 and np.isclose(S_back, S_peak)
assert np.array_equal(fast[length + unloaded], index)   # original pattern
assert np.isclose(Pr_fresh, 1) and abs(S_back_fresh) < 1e-12
assert np.isclose(Pr_slow, 1) and abs(S_back_slow) < 1e-12

# Switching fields read from the loop, against restoring field +- friction
E90, E180 = scale * K90, scale * K180 / 2


def read_fields(history, region):
    go = np.argmax(history[:peak + 1, region] == PZ)
    back = peak + np.argmax(history[peak:length, region] == region)
    return one_cycle[go], one_cycle[back]


go90, back90 = read_fields(fast, PX)
go180, back180 = read_fields(fast, MZ)
for seen, expected in ((go90, E90 + Ec), (back90, E90 - Ec),
                       (go180, E180 + Ec), (back180, E180 - Ec)):
    assert abs(seen - expected) < 0.11      # field step is 0.1 kV/cm

# The same 90 degree thresholds from a wall in a periodic pinning landscape
wall_x = np.linspace(0, 10, 2001)
pin = Ec * np.sin(2 * np.pi * wall_x)
pos, wall_go, wall_back = 0, None, None
for E in one_cycle[:unloaded + 1]:
    force = E - E90 - pin
    while pos < 2000 and force[pos] > 0 and force[pos + 1] > 0:
        pos += 1
    while pos > 0 and force[pos] < 0 and force[pos - 1] < 0:
        pos -= 1
    if pos == 2000 and wall_go is None:
        wall_go = E
    if pos == 0 and wall_go is not None and wall_back is None:
        wall_back = E
assert wall_go is not None and wall_back is not None
assert abs(wall_go - go90) < 0.21 and abs(wall_back - back90) < 0.21

# Crystal aged poled along +z: displaced single loop, not a double loop
poled = nz[fast[length:, PZ]]
down_field = one_cycle[np.argmax(poled < 0)]
first_down = np.argmax(poled < 0)
up_field = one_cycle[first_down + np.argmax(poled[first_down:] > 0)]
imprint = (down_field + up_field) / 2
assert poled[unloaded] == 1 and poled[-1] == 1
assert abs(imprint + E180) < 0.11

# Axial coupling alone: strain recovers, the sign of polarization does not
U_axial = site_energies(0.0, b_ax)
axial = drive(two_cycles, 0.0, boltzmann(U_axial), U_axial, scale)
Pr_axial, S_peak_axial, S_back_axial, _, _ = summary(axial)
assert np.isclose(Pr_axial, 1 / 3) and np.isclose(S_back_axial, S_peak_axial)

# Least acceptor contents, bracketed by simulated loops
content90, content180 = content * Ec / E90, content * Ec / E180
for c, expected in ((0.95 * content90, 1), (1.05 * content90, 1 / 3),
                    (0.95 * content180, 1 / 3), (1.05 * content180, 0)):
    trial = drive(two_cycles, 0.0, aged, U, scale * c / content)
    assert np.isclose(summary(trial)[0], expected, atol=1e-12)

# ------------------------------------------------ ageing and holding times
tau = slowest_time(T)
R_x, R_z = hop_generator(U[PX]), hop_generator(U[PZ])


def field90_after_hold(t):
    return scale * (U[PZ] - U[PX]) @ expm(R_z * t) @ aged[PX]


def field180_after_hold(t):
    return scale * (U[PZ] - U[MZ]) @ expm(R_z * t) @ aged[MZ] / 2


def field90_after_ageing(t):
    return scale * (U[PZ] - U[PX]) @ expm(R_x * t) @ uniform[0]


hold90 = brentq(lambda t: field90_after_hold(t) - Ec, 0, 20 * tau)
hold180 = brentq(lambda t: field180_after_hold(t) - Ec, 0, 20 * tau)
age90 = brentq(lambda t: field90_after_ageing(t) - 0.9 * E90, 0, 20 * tau)
for region, limit in ((PX, hold90), (MZ, hold180)):
    for factor, returns in ((0.95, True), (1.05, False)):
        protocol = np.r_[0.0, np.full(200, Emax), 0.0]
        end = drive(protocol, factor * limit / 200, aged, U, scale)[-1]
        assert (end[region] == region) == returns

# ------------------------------------------------ sizes of neglected effects
eps_r, stiffness, breakdown, binding = 1000.0, 1.0e11, 100.0, 0.5
linear_P = const.epsilon_0 * eps_r * Emax * 1e5
dipole = 2 * qe * cell / 2
frozen_P = N * dipole * (p_plus - p_minus)
hop_bias = dipole * Emax * 1e5 / qe
ratio = np.exp(-binding / kT) / (2 * content)
free_fraction = (-ratio + np.sqrt(ratio**2 + 4 * ratio)) / 2
delta = U[PZ] - U[PX]
spread = np.sqrt(aged[PX] @ delta**2 - K90**2)
fluctuation = spread / K90 / np.sqrt(N * (100e-9)**3)
clamp = 0.5 * stiffness * S_peak**2
restoring_density = N * K90 * qe

# ---------------------------------------------------------------- output
print(f"Temperature {T:.0f} K, kT = {1e3*kT:.2f} meV")
print(f"Couplings: polar {1e3*a_pol:.0f}, axial {1e3*b_ax:.0f} meV")
print(f"Acceptors {100*content:.1f} % of Ti; cell edge {cell*1e9:.2f} nm")
print(f"Complex density N = {N*1e-6:.3e} cm^-3")
print(f"Ps = {100*Ps:.0f} uC/cm2; friction field Ec = {Ec:.1f} kV/cm")
print(f"c/a - 1 = {100*tetragonal_strain:.1f} %; peak field {Emax:.0f} kV/cm")
print(f"Hop barrier {barrier:.1f} eV; attempt rate {attempt:.0e} 1/s")
print(f"Aged occupations p+, p-, each p0: "
      f"{p_plus:.4f}, {p_minus:.4f}, {p_side:.4f}")
print(f"Relative entropy D90, D180: {D90:.4f}, {D180:.4f}")
print(f"Restoring energy K90, K180: {1e3*K90:.2f}, {1e3*K180:.2f} meV")
print(f"Random symmetric cases: {draws}; least K "
      f"{1e3*smallest_symmetric:.2f} meV")
print(f"Broken-symmetry cases with K < 0: {negative_broken} of {draws}")
for X, value in well.items():
    print(f"Wall shift {X:+.2f}: sampled {1e3*value:.2f}, "
          f"law {1e3*K90*abs(X):.2f} meV")
print(f"Restoring fields E90, E180: {E90:.2f}, {E180:.2f} kV/cm")
print(f"90 deg loop: out {go90:.1f}, back {back90:.1f} kV/cm")
print(f"180 deg loop: out {go180:.1f}, back {back180:.1f} kV/cm")
print(f"Pinned wall: out {wall_go:.1f}, back {wall_back:.1f} kV/cm")
print("Aged loop: E kV/cm | P up, P down uC/cm2 | strain up, down %")
for E in (0, 5, 10, 15, 20, 30):
    up, down = length + 10 * E, length + unloaded - 10 * E
    print(f"  {E:2d} | {100*Ps*P_loop[up]:6.2f} {100*Ps*P_loop[down]:6.2f}"
          f" | {100*S_loop[up]+0.0:6.3f} {100*S_loop[down]+0.0:6.3f}")
print(f"Remanence/Ps: aged fast {Pr_fast:.3f}, fresh {Pr_fresh:.3f}, "
      f"aged slow {Pr_slow:.3f}")
print(f"Recovered strain: aged fast {100*S_back:.3f}, "
      f"fresh {100*S_back_fresh:.3f}, slow {100*S_back_slow:.3f} %")
print(f"Cycle periods: fast {fast_period:.0f} s, slow {slow_period:.0e} s")
print(f"Axial only: remanence/Ps {Pr_axial:.3f}, "
      f"recovered strain {100*S_back_axial:.3f} %")
print(f"Aged poled: switches at {down_field:.1f} and {up_field:.1f}, "
      f"centre {imprint:.2f} kV/cm")
print(f"Least acceptor content, 90 and 180 deg: "
      f"{100*content90:.3f}, {100*content180:.3f} %")
print(f"Hop rate to one neighbour, unbiased: {k_hop:.3e} 1/s")
print(f"Slowest vacancy relaxation time at 300 K: {tau:.0f} s")
print(f"Ageing time to 90 % of E90: {age90:.0f} s")
print(f"Longest hold with return, 90 and 180 deg: "
      f"{hold90:.0f}, {hold180:.0f} s")
print(f"Relaxation time at 350 K: {slowest_time(350.0):.1f} s")
print(f"Neglected linear P (eps_r {eps_r:.0f}): {100*linear_P:.2f} uC/cm2")
print(f"Neglected frozen defect P per domain: {100*frozen_P:.3f} uC/cm2")
print(f"Neglected field energy of defect dipole: {1e3*hop_bias:.2f} meV")
print(f"Dissociated fraction (binding {binding:.1f} eV): {free_fraction:.1e}")
print(f"Relative spread of K90 in a (100 nm)^3 domain: {fluctuation:.4f}")
print(f"Peak field / rough breakdown field ({breakdown:.0f} kV/cm): "
      f"{Emax/breakdown:.2f}")
print(f"Restoring energy density N*K90: {restoring_density/1e6:.3f} MJ/m3")
print(f"Clamping energy, axial strain only ({stiffness/1e9:.0f} GPa): {clamp/1e6:.2f} MJ/m3")
print("ALL CHECKS PASSED")
```

It prints:

```
Temperature 300 K, kT = 25.85 meV
Couplings: polar 15, axial 25 meV
Acceptors 1.0 % of Ti; cell edge 0.40 nm
Complex density N = 1.562e+20 cm^-3
Ps = 25 uC/cm2; friction field Ec = 3.0 kV/cm
c/a - 1 = 1.0 %; peak field 30 kV/cm
Hop barrier 1.0 eV; attempt rate 1e+13 1/s
Aged occupations p+, p-, each p0: 0.4620, 0.1448, 0.0983
Relative entropy D90, D180: 0.5806, 0.3681
Restoring energy K90, K180: 15.01, 9.52 meV
Random symmetric cases: 300; least K 1.74 meV
Broken-symmetry cases with K < 0: 44 of 300
Wall shift -0.50: sampled 7.48, law 7.51 meV
Wall shift -0.25: sampled 3.80, law 3.75 meV
Wall shift +0.25: sampled 3.73, law 3.75 meV
Wall shift +0.50: sampled 7.53, law 7.51 meV
Restoring fields E90, E180: 15.03, 4.76 kV/cm
90 deg loop: out 18.1, back 12.0 kV/cm
180 deg loop: out 7.8, back 1.7 kV/cm
Pinned wall: out 18.1, back 12.0 kV/cm
Aged loop: E kV/cm | P up, P down uC/cm2 | strain up, down %
   0 |   0.00   0.00 |  0.000  0.000
   5 |   0.00   8.33 |  0.000  0.000
  10 |   8.33   8.33 |  0.000  0.000
  15 |   8.33  25.00 |  0.000  0.667
  20 |  25.00  25.00 |  0.667  0.667
  30 |  25.00  25.00 |  0.667  0.667
Remanence/Ps: aged fast 0.000, fresh 1.000, aged slow 1.000
Recovered strain: aged fast 0.667, fresh 0.000, slow 0.000 %
Cycle periods: fast 1 s, slow 1e+06 s
Axial only: remanence/Ps 0.333, recovered strain 0.667 %
Aged poled: switches at -7.8 and -1.7, centre -4.75 kV/cm
Least acceptor content, 90 and 180 deg: 0.200, 0.630 %
Hop rate to one neighbour, unbiased: 1.588e-04 1/s
Slowest vacancy relaxation time at 300 K: 2403 s
Ageing time to 90 % of E90: 4022 s
Longest hold with return, 90 and 180 deg: 619, 501 s
Relaxation time at 350 K: 9.1 s
Neglected linear P (eps_r 1000): 2.66 uC/cm2
Neglected frozen defect P per domain: 0.318 uC/cm2
Neglected field energy of defect dipole: 1.20 meV
Dissociated fraction (binding 0.5 eV): 4.5e-04
Relative spread of K90 in a (100 nm)^3 domain: 0.0044
Peak field / rough breakdown field (100 kV/cm): 0.30
Restoring energy density N*K90: 0.376 MJ/m3
Clamping energy, axial strain only (100 GPa): 2.22 MJ/m3
ALL CHECKS PASSED
```
